# The polarization limit of ion mobility

## Model and result

An ion of mass $m$ and charge $q>0$ drifts through a gas of molecules of mass $M$ and number density $N$ in a uniform, constant field $\boldsymbol{\mathcal E}$. Its steady mean velocity $\mathbf v_d=K\boldsymbol{\mathcal E}$ defines the mobility $K$. The reduced mobility is $K_0=KN/N_0$, where $N_0=P_0/k_BT_0$ is the ideal-gas density at $T_0$ = 273.15 K and $P_0$ = 101325 Pa. Equations are in SI units.

Each molecule is a point with an isotropic polarizability volume $\alpha$. A local field $\mathcal E_{\rm loc}$ induces the dipole $4\pi\varepsilon_0\alpha\mathcal E_{\rm loc}$ and lowers the energy by $2\pi\varepsilon_0\alpha\mathcal E_{\rm loc}^2$. Inserting the Coulomb field of the ion at distance $r$ gives

$$V(r)=-\frac{C_4}{r^4},\qquad C_4=\frac{\alpha q^2}{8\pi\varepsilon_0}. \tag{1}$$

Collisions are classical, binary and elastic. With ion velocity $\mathbf v$ and molecule velocity $\mathbf w$, the relative velocity is $\mathbf g=\mathbf v-\mathbf w$, the reduced mass is $\mu=mM/(m+M)$, and the collision energy is $E=\mu g^2/2$. A collision at impact parameter $b$ turns $\mathbf g$ through an angle $\chi$. The momentum-transfer cross section and frequency are defined as

$$Q_1=2\pi\int_0^\infty(1-\cos\chi)\,b\,db,\qquad \nu_m=NgQ_1. \tag{2}$$

The centre-of-mass velocity is conserved, so the ion velocity changes by $\mu/m$ times the change in $\mathbf g$. The transverse part of that change cancels on averaging over the azimuth about $\mathbf g$, which leaves

$$\overline{\Delta\mathbf v}=-\frac{\mu}{m}(1-\cos\chi)\,\mathbf g. \tag{3}$$

Orbits with small $b$ are captured: they fall to $r=0$, and the model needs a rule for how they leave. We treat two rules.

- **Mirror exit.** The orbit reflects from a hard core of radius $a$, and $a\to0$ at fixed energy. Reflection reverses the radial velocity and keeps the angular momentum.
- **Isotropic exit.** The pair separates with unchanged $g$ in a uniformly random direction.

Both derivations below lead to

$$Q_1=\xi\,\sigma_L,\qquad \sigma_L=2\pi\sqrt{\frac{C_4}{E}},\qquad K_0=\frac{1}{\xi N_0}\sqrt{\frac{\varepsilon_0}{\pi\alpha\mu}}. \tag{4}$$

Here $\sigma_L$ is the Langevin capture cross section and $\xi$ is a pure number fixed by the exit rule. In practical units,

$$K_0=\frac{A}{\sqrt{(\alpha/\text{Å}^3)(\mu/\mathrm u)}}. \tag{5}$$

Mirror exit gives $\xi$ = 1.105 and $A$ = 13.87 cm²/(V s). Neither the gas temperature $T$ nor the field appears in $K_0$.

## Route 1: orbit integral and momentum balance

This route computes $Q_1$ from the conservation laws and inserts it into the first velocity moment of the Boltzmann equation.

### Capture threshold

The radial motion takes place in the effective potential

$$V_{\rm eff}(r)=\frac{Eb^2}{r^2}-\frac{C_4}{r^4}.$$

Its maximum lies at $r^2=2C_4/(Eb^2)$ and has the height $E^2b^4/(4C_4)$. The orbit passes over this barrier when the height is less than $E$, that is, when

$$b<b_c=\left(\frac{4C_4}{E}\right)^{1/4}.$$

The capture cross section $\pi b_c^2$ is therefore the $\sigma_L$ of Eq. (4).

### Deflection angle

Let $\varphi$ be the polar angle swept between infinity and closest approach. Conservation of energy and angular momentum gives

$$\varphi=\int_{r_{\min}}^\infty\frac{b\,dr}{r^2\sqrt{1-V_{\rm eff}/E}}=\sqrt s\int_0^{x_{\max}}\frac{dx}{\sqrt{1-sx^2+x^4/4}}, \tag{6}$$

where $x=b_c/r$ and $s=b^2/b_c^2$. At a turning point, and also at a reflecting core, the outgoing branch is the mirror image of the incoming one. Hence $\chi=\pi-2\varphi$ and $1-\cos\chi=2\cos^2\varphi$.

We write the complete elliptic integral of the first kind with parameter $p$ as

$$\mathrm K_{\rm e}(p)=\int_0^{\pi/2}\frac{d\theta}{\sqrt{1-p\sin^2\theta}}.$$

**Glancing orbits, $s>1$.** Choose $p<1$ such that $s=(1+p)/(2\sqrt p)$, and substitute $x^2=2\sqrt p\,t^2$. The quartic in Eq. (6) becomes $(1-t^2)(1-pt^2)$, with the turning point at $t=1$. Setting $t=\sin\theta$ yields

$$\varphi=\sqrt{1+p}\;\mathrm K_{\rm e}(p),\qquad p=\left(s-\sqrt{s^2-1}\right)^2. \tag{7}$$

**Captured orbits, $s<1$.** The quartic has no real zero, and $x_{\max}=b_c/a\to\infty$. Substitute $x=\sqrt2\tan(\theta/2)$ with $0\le\theta<\pi$. The quartic becomes $\sec^4(\theta/2)\,[1-\tfrac12(1+s)\sin^2\theta]$, so

$$\varphi=\sqrt{2s}\;\mathrm K_{\rm e}\!\left(\frac{1+s}{2}\right). \tag{8}$$

### Cross section

Since $2\pi b\,db=\sigma_L\,ds$, Eq. (2) becomes $Q_1=\xi\sigma_L$ with

$$\xi=\int_0^\infty(1-\cos\chi)\,ds=\xi_{\rm cap}+\xi_{\rm gl}, \tag{9}$$

the two parts covering $s<1$ and $s>1$. The energy has dropped out of this integral.

The integral converges. Near $s=1$ the angle diverges, but the integrand stays between 0 and 2. At large $s$, Eq. (7) gives $\chi\simeq-3\pi/(16s^2)$, so the integrand falls as $s^{-4}$. Numerical quadrature in the variable $\ln|s-1|$ gives $\xi_{\rm gl}$ = 0.2073 and, for mirror exit, $\xi_{\rm cap}$ = 0.8979. For isotropic exit the mean of $\cos\chi$ over captured orbits vanishes, so $\xi_{\rm cap}=1$.

Because $\sigma_L\propto1/g$, the product $g\sigma_L$ is a constant, the Langevin rate coefficient:

$$k_L=2\pi\sqrt{\frac{2C_4}{\mu}}=q\sqrt{\frac{\pi\alpha}{\varepsilon_0\mu}},\qquad \nu_m=\xi Nk_L. \tag{10}$$

The momentum-transfer frequency is thus independent of energy.

### Momentum balance

Let $f_i(\mathbf v,t)$ and $f_g(\mathbf w)$ be the spatially uniform velocity distributions of ions and gas, each normalized to one. Multiply the Boltzmann equation for $f_i$ by $m\mathbf v$ and integrate over $\mathbf v$. The field term gives $q\boldsymbol{\mathcal E}$ after an integration by parts. The collision term is the momentum change from Eq. (3), summed over collisions that occur at the rate $Ng\,2\pi b\,db$:

$$m\frac{d\langle\mathbf v\rangle}{dt}=q\boldsymbol{\mathcal E}-\mu N\iint f_i\,f_g\;gQ_1(g)\,(\mathbf v-\mathbf w)\,d^3v\,d^3w.$$

By Eq. (10), $NgQ_1$ is the constant $\nu_m$ and comes out of the integral. The gas is at rest, $\langle\mathbf w\rangle=0$, so

$$m\frac{d\langle\mathbf v\rangle}{dt}=q\boldsymbol{\mathcal E}-\mu\nu_m\langle\mathbf v\rangle. \tag{11}$$

This equation is closed whatever the shape of $f_i$, and no expansion in the field was made. The mean velocity relaxes with the time constant $\tau=m/(\mu\nu_m)$ to a steady state with

$$K=\frac{q}{\mu\nu_m}=\frac{1}{\xi N}\sqrt{\frac{\varepsilon_0}{\pi\alpha\mu}}.$$

The charge cancels because $k_L\propto q$. Multiplying by $N/N_0$ gives Eq. (4).

## Route 2: similarity, series and random flights

This route follows a single ion through a random sequence of encounters. It obtains the encounter rate from a scaling of Newton's equation and the deflection from power series.

### Similarity

The relative motion obeys $\mu\ddot{\mathbf r}=-4C_4\hat{\mathbf r}/r^5$. Measure length in units of $\ell=(2C_4/\mu g^2)^{1/4}$ and time in units of $\ell/g$. The scaled position $\boldsymbol\rho=\mathbf r/\ell$ then obeys

$$\ddot{\boldsymbol\rho}=-\frac{2\hat{\boldsymbol\rho}}{\rho^5},$$

with unit incoming speed. The one remaining parameter is $b/\ell$, which we write as $\sqrt{2s}$. Encounters with equal $s$ have geometrically similar orbits and equal deflections at all speeds.

The rate of encounters with $s$ in an interval $ds$ is

$$Ng\,2\pi b\,db=2\pi Ng\ell^2\,ds=Nk_L\,ds,\qquad k_L=2\pi\sqrt{\frac{2C_4}{\mu}}. \tag{12}$$

A faster pair sweeps out more length per unit time, but its target area is smaller by the same factor.

### Deflection by series

The scaled angular momentum is $\sqrt{2s}$. Binet's orbit equation for $u=1/\rho$, with primes denoting derivatives with respect to the polar angle, is

$$u''+u=\frac{u^3}{s}.$$

The orbit starts from $u=0$ with $u'=1/\sqrt{2s}$. Multiplying by $u'$ and integrating gives $u'^2=(1+u^4)/(2s)-u^2$. In the logarithmic radius $y=\ln\rho$ this reads

$$y'^2=\frac{\cosh2y-s}{s}.$$

For $s>1$ the orbit turns where $\cosh2y=s$. For $s<1$ the right side stays positive and $y$ runs from $+\infty$ to $-\infty$. Capture therefore covers the area $2\pi\ell^2=\sigma_L$. In both cases the incoming branch sweeps the angle

$$\varphi=\sqrt s\int\frac{dy}{\sqrt{\cosh2y-s}}.$$

We expand with the binomial series

$$(1-z)^{-1/2}=\sum_{n=0}^\infty c_nz^n,\qquad c_n=\frac{1}{4^n}\binom{2n}{n},$$

for $0\le z<1$. All terms are positive, so they may be integrated one by one.

**For $s>1$,** substitute $t=s/\cosh2y$:

$$\varphi=\frac12\int_0^1\frac{dt}{\sqrt{t(1-t)}\,\sqrt{1-t^2/s^2}}.$$

Expand in $t^2/s^2$ and use $\int_0^1t^{2n}\,dt/\sqrt{t(1-t)}=\pi c_{2n}$. The result is a Gauss hypergeometric series:

$$\varphi=\frac\pi2\sum_{n=0}^\infty\frac{c_nc_{2n}}{s^{2n}}=\frac\pi2\,{}_2F_1\!\left(\tfrac14,\tfrac34;1;s^{-2}\right). \tag{13}$$

**For $s<1$,** expand in $s/\cosh2y$. With Euler's beta function $B$, the integral of $(\cosh2y)^{-n-1/2}$ over all $y$ is $\tfrac12B(\tfrac n2+\tfrac14,\tfrac12)$, so

$$\varphi=\frac{\sqrt s}{2}\sum_{n=0}^\infty c_n\,B\!\left(\tfrac n2+\tfrac14,\tfrac12\right)s^n.$$

Collecting even and odd $n$ separately gives

$$\varphi=\frac{\sqrt s}{2}\Big[B\!\left(\tfrac14,\tfrac12\right){}_2F_1\!\left(\tfrac14,\tfrac14;\tfrac12;s^2\right)+\frac s2\,B\!\left(\tfrac34,\tfrac12\right){}_2F_1\!\left(\tfrac34,\tfrac34;\tfrac32;s^2\right)\Big]. \tag{14}$$

For mirror exit $\chi=\pi-2\varphi$ in both ranges. Integrating $1-\cos\chi$ over $s$ gives 0.2073 from Eq. (13) and 0.8979 from Eq. (14). Their sum is $\xi$ = 1.1052, in agreement with Route 1. Isotropic exit replaces the second contribution by 1. Weighting Eq. (12) by $1-\cos\chi$ gives $\nu_m=\xi Nk_L$, and hence $Q_1=\xi\sigma_L$.

### Random flights

Keep the encounters with $s<S$, where $S>1$ is a cutoff to be removed at the end. By Eq. (12) they occur at the total rate $\Lambda=Nk_LS$, whatever the ion velocity. With independent partners, they form a Poisson process in time.

At each encounter $s$ is uniform on $(0,S)$. The partner is an unbiased sample of the gas, because the rate does not depend on $\mathbf w$. Averaging Eq. (3) over $s$ and $\mathbf w$ shows that an encounter multiplies the mean ion velocity by $1-\eta$, where

$$\eta=\frac{\mu}{m}\frac{\xi_S}{S},\qquad \xi_S=\int_0^S(1-\cos\chi)\,ds.$$

Between encounters the field adds the velocity $(q\boldsymbol{\mathcal E}/m)\,dt$ in each interval $dt$. Both operations are linear, so each increment can be followed separately. An increment gained a time $t$ ago has since met $n$ encounters with Poisson probability. Its mean surviving fraction is

$$\sum_{n=0}^\infty e^{-\Lambda t}\frac{(\Lambda t)^n}{n!}(1-\eta)^n=e^{-\Lambda\eta t}.$$

The initial velocity decays by the same factor. Adding the increments from all past times gives

$$\mathbf v_d=\frac{q\boldsymbol{\mathcal E}}{m}\int_0^\infty e^{-\Lambda\eta t}\,dt=\frac{q\boldsymbol{\mathcal E}}{m\Lambda\eta}=\frac{q\boldsymbol{\mathcal E}}{\mu Nk_L\xi_S}. \tag{15}$$

As $S\to\infty$, the rate $\Lambda$ diverges while $\xi_S\to\xi$. Inserting $C_4$ from Eq. (1) into $k_L$ turns Eq. (15) into the mobility of Eq. (4).

## What each route assumes

**Shared premises.** Both routes use classical, binary, elastic collisions in the potential of Eq. (1), with no permanent multipoles, reactions or charge transfer. The field acts between collisions and is omitted during them. The ions are so dilute that they neither interact with each other nor disturb the gas. The gas is uniform and enters through its density and its zero mean velocity, which is why $T$ is absent from $K_0$.

**Route 1** assumes the Boltzmann equation, in which the velocities of the partners are uncorrelated before a collision, and an ion distribution with a finite mean speed. It needs no form for that distribution. The constancy of $gQ_1$ comes from the orbit integral and closes the moment equation.

**Route 2** assumes that each encounter draws a fresh, independent partner, and it defines the drift as the limit of a process with a cutoff. It needs no equation for the ion distribution. It uses the speed independence of the rate for every interval of $s$. For a potential proportional to $r^{-j}$, the same scaling gives $g\ell^2\propto g^{1-4/j}$, so this property singles out $j=4$.

**The exit rule** is a premise of both routes and sets the coefficient:

| Exit rule | $\xi_{\rm cap}$ | $\xi_{\rm gl}$ | $\xi$ | $A$ in cm²/(V s) |
|---|---|---|---|---|
| Mirror | 0.898 | 0.207 | 1.105 | 13.87 |
| Isotropic | 1 | 0.207 | 1.207 | 12.70 |

Isotropic exit lowers the mobility by 8.5% relative to mirror exit. Under either rule $K_0$ is independent of temperature and field.

**The vanishing core** is also shared. A finite radius stops the integral in Eq. (6) at $x=b_c/a$, which reduces $\varphi$ for a captured orbit by $2\sqrt s\,a/b_c$ to leading order in $a/b_c$. Since $b_c\propto E^{-1/4}$, the deflection then depends on energy as well as on $s$. Equation (4) belongs to the limit $a/b_c\to0$.

## Example: a model etch gas

Take an ion of mass 69 u in a gas of molecular mass 88 u, the masses of CF₃⁺ and CF₄. Give the molecule an assumed polarizability volume of 4 Å³ and use mirror exit. The results are those of this model.

The reduced mass is 38.7 u, and Eq. (10) gives $k_L$ = 7.53 × 10⁻¹⁰ cm³/s. Equation (5) gives $K_0$ = 1.12 cm²/(V s).

At 100 Pa and 300 K the ideal-gas density is 2.41 × 10¹⁶ cm⁻³. Then $\nu_m$ = 2.01 × 10⁷ s⁻¹, the relaxation time is $\tau$ = 88.8 ns, and $K$ = 0.124 m²/(V s). A field of 200 V/m drives the ion at 24.8 m/s.

Doubling the field doubles this drift speed. Doubling the temperature at fixed pressure halves $N$ and doubles $K$. Both changes leave $K_0$ as it was.